# Resta's Thomas-Fermi Screening of a Point Charge in a Semiconductor

## The result

A static point charge $Z>0$ sits at the origin of a semiconductor with mean valence-electron density $n_0$ and electronic dielectric constant $\varepsilon>1$. In linear Thomas-Fermi theory the electrostatic potential is

$$
\phi(r)=\begin{cases}\dfrac{Z}{r}\,\dfrac{\sinh[q(R-r)]}{\sinh(qR)}+\dfrac{Z}{\varepsilon R}, & r\le R,\\[2mm] \dfrac{Z}{\varepsilon r}, & r\ge R,\end{cases}
\tag{1}
$$

and the radius $R$, beyond which the dielectric constant applies, is the positive root of

$$
\frac{\sinh(qR)}{qR}=\varepsilon .
\tag{2}
$$

The formulas are in Hartree atomic units. An electron has potential energy $-\phi$, and

$$
k_F=(3\pi^2n_0)^{1/3},\qquad E_F=\tfrac12k_F^2,\qquad q^2=\frac{4k_F}{\pi}.
$$

Equation (2) has one positive root. The derivative of $\sinh x/x$ is $(x\cosh x-\sinh x)/x^2$. Its numerator vanishes at $x=0$ and has derivative $x\sinh x>0$, so it is positive for $x>0$. The ratio therefore rises steadily from 1, without bound, and takes the value $\varepsilon$ once.

Here $\varepsilon$ describes electrons responding to a static charge while the nuclei stay at their lattice sites. In an elemental crystal such as silicon this is essentially the static dielectric constant. In a polar crystal the displaced ions add a further screening that the model does not contain.

## What both derivations share

The valence electrons are treated as a uniform gas that responds locally. If the potential changes slowly enough, states at each point are filled up to a local kinetic energy $E_F+\phi-A$, where $A$ is a constant still to be found:

$$
n=\frac{[2(E_F+\phi-A)]^{3/2}}{3\pi^2}.
$$

For $|\phi-A|\ll E_F$ this can be expanded to first order. Since $n\propto E^{3/2}$,

$$
\frac{dn}{dE}\bigg|_{E_F}=\frac{3n_0}{2E_F}
=\frac{3}{k_F^2}\,\frac{k_F^3}{3\pi^2}=\frac{k_F}{\pi^2}=\frac{q^2}{4\pi},
$$

and the excess electron density $\delta n=n-n_0$ is

$$
\delta n=\frac{q^2}{4\pi}(\phi-A).
\tag{3}
$$

The second shared ingredient is macroscopic. Far from the charge, but well inside the crystal, the field is $Z/(\varepsilon r^2)$. By Gauss's law the net charge within such a sphere is $Z/\varepsilon$, so the number of extra electrons gathered around the point charge is

$$
Q=Z\left(1-\frac1\varepsilon\right).
\tag{4}
$$

The compensating charge lies on the distant surface of the crystal. The band gap enters the model through $\varepsilon$ alone; equation (3) is the response of a metal.

## First derivation: Poisson's equation and matching

Assume that the screening charge ends at some radius $R$. Assume also that the electron density is continuous there, so that $\delta n(R)=0$. Equation (3) then gives $A=\phi(R)$.

The charge density is $Z\delta(\mathbf r)-\delta n$, because electrons are negative. Poisson's equation for $0<r<R$ is therefore

$$
\nabla^2\phi=4\pi\,\delta n=q^2(\phi-A).
$$

Define $u(r)=r[\phi(r)-A]$. For a spherical function $\nabla^2\phi=(r\phi)''/r$, and the term $rA$ has no second derivative, so

$$
u''=q^2u .
\tag{5}
$$

Near the origin $\phi$ approaches $Z/r$, which gives $u(0)=Z$. At the edge $u(R)=0$. The combination of exponentials $e^{\pm qr}$ that vanishes at $R$ is proportional to $\sinh[q(R-r)]$, and the value at the origin fixes its size:

$$
u(r)=Z\,\frac{\sinh[q(R-r)]}{\sinh(qR)} .
\tag{6}
$$

Outside $R$ there is no induced charge, and the enclosed charge is $Z/\varepsilon$. Hence $\phi=Z/(\varepsilon r)$ there. Continuity of the potential gives $A=\phi(R)=Z/(\varepsilon R)$, and $\phi=A+u/r$ is the first line of (1).

The radius follows from the field. No surface charge sits at $R$, so $\phi'$ is continuous. From inside,

$$
\phi'(R)=\frac{u'(R)}{R}-\frac{u(R)}{R^2}
=-\frac{Zq}{R\sinh(qR)},
$$

since $u(R)=0$. From outside, $\phi'(R)=-Z/(\varepsilon R^2)$. Equating the two and multiplying by $-R^2/Z$ gives $qR/\sinh(qR)=1/\varepsilon$, which is (2).

## Second derivation: the least energy of the screening charge

The edge can be deduced instead of assumed. Take $\delta n(\mathbf r)$ as the unknown and ask which distribution of the charge $Q$ has the least energy.

Let $t(n)$ be the kinetic energy density of the uniform gas. Its slope is the Fermi energy, $t'(n_0)=E_F$, so its curvature is $t''(n_0)=dE_F/dn=4\pi/q^2$. To second order,

$$
\int[t(n_0+\delta n)-t(n_0)]\,d^3r
=E_F\int\delta n\,d^3r+\frac{2\pi}{q^2}\int\delta n^2\,d^3r .
$$

The first term equals $E_FQ$, a constant. The unperturbed electrons and their positive background are neutral and produce no field. What remains is

$$
E[\delta n]=\frac{2\pi}{q^2}\int\delta n^2\,d^3r
+\frac12\iint\frac{\delta n(\mathbf r)\,\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
-Z\int\frac{\delta n}{r}\,d^3r .
\tag{7}
$$

It is to be minimized under two conditions:

$$
\int\delta n\,d^3r=Q,\qquad \delta n\ge0 .
\tag{8}
$$

The second says that an attractive charge gathers electrons and depletes them nowhere in its neighbourhood. It is a physical assumption of the model. For $Z<0$ all signs reverse.

The derivative of $E$ with respect to the density at one point is

$$
g(\mathbf r)=\frac{4\pi}{q^2}\delta n(\mathbf r)-\phi(\mathbf r),\qquad
\phi(\mathbf r)=\frac Zr-\int\frac{\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .
$$

Where $\delta n>0$, charge can be moved either way between points, so $g$ must have one common value there. Call it $-A$; this reproduces (3). Where $\delta n=0$, density can only be added, and this must not pay, so $g\ge-A$, or $\phi\le A$. The potential is continuous away from the point charge. At the boundary between the regions it must therefore equal $A$, and (3) makes the density fall to zero there.

Try a sphere of radius $R$ as the occupied region. Taking the Laplacian of (3) gives $\nabla^2\delta n=q^2\delta n$ for $0<r<R$. The function $u=4\pi r\,\delta n/q^2$ then obeys (5). The potential of the electron cloud is finite at the origin, so $u(0)=Z$, and the vanishing edge density gives $u(R)=0$. The solution is again (6).

This time the radius follows from the amount of charge. Using $4\pi r^2\delta n=q^2ru=ru''$ and integrating by parts,

$$
\int_0^R4\pi r^2\delta n\,dr=\int_0^Rru''\,dr
=\big[ru'-u\big]_0^R=Ru'(R)+Z
=Z\left[1-\frac{qR}{\sinh(qR)}\right].
\tag{9}
$$

Setting this equal to $Z(1-1/\varepsilon)$ yields (2). Gauss's law then gives the outer potential, and its value at $R$ gives $A=Z/(\varepsilon R)$.

It remains to show that this trial solution is the minimum. Let $\delta n+\eta$ be any other density that satisfies (8), so that $\int\eta\,d^3r=0$. Because $E$ is quadratic,

$$
E[\delta n+\eta]-E[\delta n]=\int(g+A)\,\eta\,d^3r
+\frac{2\pi}{q^2}\int\eta^2d^3r+\frac12\iint\frac{\eta\eta'}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .
$$

Adding $A$ in the first term changes nothing, since $\eta$ integrates to zero.

- Inside $R$, $g+A=0$.
- Outside $R$, $g+A=A-\phi\ge0$, because $\phi=Z/(\varepsilon r)$ has fallen below its edge value. There $\eta\ge0$, since the original density is zero.
- The double integral is the field energy of the charge distribution $\eta$ and cannot be negative.
- The integral of $\eta^2$ is positive unless $\eta$ vanishes.

Every other admissible density thus has a higher energy, and the minimum is unique.

## What each derivation assumes

Both use the linear local response (3), a uniform electron gas and a given $\varepsilon$. They differ in how they obtain the edge. The first postulates a finite edge and a continuous density. The second postulates that screening electrons only accumulate, and obtains both properties.

The difference matters, because field continuity alone does not select a radius. Confine the cloud to a sphere of arbitrary radius $a$, and let $s=u(a)$ be nonzero. The solution of (5) is

$$
u=\frac{Z\sinh[q(a-r)]+s\sinh(qr)}{\sinh(qa)} .
$$

The field condition is $au'(a)-u(a)=-Z/\varepsilon$. Inserting $u'(a)=q[-Z+s\cosh(qa)]/\sinh(qa)$ and collecting the terms in $s$,

$$
s\,[qa\coth(qa)-1]=Z\left[\frac{qa}{\sinh(qa)}-\frac1\varepsilon\right].
\tag{10}
$$

The bracket on the left is positive. For $a<R$ the density therefore ends at a positive value, and for $a>R$ it ends at a negative one. It ends at zero for $a=R$.

Without the condition $\delta n\ge0$, the cloud would lower its energy by spreading beyond $R$ and forming a depleted rim. As $a\to\infty$, equation (10) gives $s\to0$, and near the charge $u\to Ze^{-qr}$, the screening of a metal. The sign condition alone would not prevent this: if the total charge were left free, the minimum would again be the metallic cloud, with $Q=Z$. Within this energy functional, the semiconductor is kept distinct from a metal by the two conditions (8) together.

## How the screening builds up

The ratio of the bare to the screened potential defines a distance-dependent dielectric function. From (1), with $\sinh(qR)=\varepsilon qR$,

$$
\varepsilon(r)\equiv\frac{Z}{r\phi(r)}
=\frac{\varepsilon qR}{\sinh[q(R-r)]+qr},\qquad r\le R .
\tag{11}
$$

It equals 1 at the charge and $\varepsilon$ at the edge. It is a ratio of potentials, not a permittivity to be inserted in a local field equation.

The join at $R$ is smooth. For small $R-r$, $\sinh[q(R-r)]\approx q(R-r)+q^3(R-r)^3/6$. The linear part combines with $qr$ to give $qR$, and

$$
\frac{\varepsilon}{\varepsilon(r)}-1\approx\frac{q^2(R-r)^3}{6R}.
\tag{12}
$$

The deviation from dielectric behaviour vanishes as the third power of the distance from the edge.

Two limits show the range of the formula. For $\varepsilon\to\infty$ the radius diverges, $\sinh[q(R-r)]/\sinh(qR)\to e^{-qr}$, and (1) becomes the metallic potential $Ze^{-qr}/r$. For $\varepsilon\to1$, $\sinh x/x\approx1+x^2/6$ gives $qR\approx\sqrt{6(\varepsilon-1)}$. The radius and the screening charge both vanish, but a local theory has little meaning for so small a cloud.

## The dielectric function in wave number

Matrix elements between different conduction valleys involve large wave numbers, so the Fourier form is needed. Define $\varepsilon(k)$ by $\phi(k)=4\pi Z/[k^2\varepsilon(k)]$. Poisson's equation relates $\phi(k)$ to the total charge, whence

$$
\frac1{\varepsilon(k)}=1-\frac1Z\int_0^R4\pi r^2\delta n\,\frac{\sin kr}{kr}\,dr
=1-\frac{q^2}{k\sinh(qR)}J,
$$

with $J=\int_0^R\sinh[q(R-r)]\sin(kr)\,dr$. Put $f=\sinh[q(R-r)]$, so that $f''=q^2f$. Two integrations by parts give

$$
q^2J=\big[f'\sin kr\big]_0^R-k\big[f\cos kr\big]_0^R-k^2J
=-q\sin kR+k\sinh qR-k^2J .
$$

Solving for $J$ and using $\sinh(qR)=\varepsilon qR$,

$$
\varepsilon(k)=\frac{k^2+q^2}{k^2+\dfrac{q^2}{\varepsilon}\,\dfrac{\sin kR}{kR}} .
\tag{13}
$$

This tends to $\varepsilon$ for $k\to0$ and to 1 for $k\to\infty$. An intervalley element therefore feels a less screened charge than the slowly varying part of a donor wave function does.

That slowly varying part feels the core through the volume integral of the excess potential,

$$
W=4\pi\int_0^Rr\left(r\phi-\frac Z\varepsilon\right)dr
=4\pi\left[\int_0^Rru\,dr+\frac{AR^3}{3}-\frac{ZR^2}{2\varepsilon}\right].
$$

By (9) the remaining integral is $Q/q^2$, and $A=Z/(\varepsilon R)$, so

$$
W=4\pi Z\left[\frac{1-1/\varepsilon}{q^2}-\frac{R^2}{6\varepsilon}\right].
\tag{14}
$$

To first order, an envelope $\psi$ that is nearly constant across the core gains the binding energy $W|\psi(0)|^2$.

## A unit charge in gallium nitride

Take rough typical values for GaN: lattice constants 0.319 and 0.519 nm, and $\varepsilon=5.3$. The cell of 0.04574 nm³ holds 16 valence electrons if the Ga 3d shell is left in the core. Then

$$
n_0=\frac{16}{0.04574}=349.8\ \text{nm}^{-3},\qquad
k_F=(3\pi^2\times349.8)^{1/3}=21.8\ \text{nm}^{-1}.
$$

The screening wave number is $q=22.9$ nm⁻¹ and the Fermi energy is 18.1 eV. Equation (2) gives $qR=3.659$, hence

$$
R=\frac{3.659}{22.9\ \text{nm}^{-1}}=0.160\ \text{nm}\quad(3.02\ \text{bohr}).
$$

This is shorter than the ideal bond length of 0.195 nm. In the model, 0.81 of an electron gathers inside that radius. At 0.05 nm the ratio $\varepsilon(r)$ is 2.7, at 0.10 nm it is 4.7, and at 0.15 nm it agrees with 5.3 to within 0.1%, as the cubic law (12) implies. In wave number, $\varepsilon(k)$ falls from 4.8 at 5 nm⁻¹ to 2.3 at 20 nm⁻¹ and 1.3 at 40 nm⁻¹.

The energy argument was tested by minimizing (7) numerically on spherical shells 0.0013 nm thick, with the charge and sign conditions imposed and no radius supplied. The density ended at 0.1601 nm, against 0.1598 nm from (2), and the multiplier $A$ was 1.70 V in both cases. With the sign condition removed and the radii rounded to whole shells, a sphere of radius $0.704R$ (labelled 0.7R in the output) had an energy 0.066 eV above that of the sphere $R$, and one of radius $1.6R$ lay 0.025 eV below it, in the order expected, since a larger sphere admits every density that a smaller one does.

For a shallow donor, take an electron mass of 0.20 free-electron masses and a dielectric constant of 9.5 that includes the lattice. The hydrogenic envelope then has a radius of 2.51 nm and a binding energy of 30 meV. With $W=0.01347$ eV nm³,

$$
W|\psi(0)|^2=\frac{0.01347\ \text{eV nm}^3}{\pi(2.51\ \text{nm})^3}=0.27\ \text{meV}.
$$

Averaging over the full envelope gives 0.26 meV, about 1% of the binding energy. Only the order of magnitude is meaningful. The core potential is strong, and solving the same envelope equation beyond first order gives 0.30 meV. In the other direction, the contact value of 0.27 meV drops to 0.21 meV with the nonlinear response, to 0.20 meV with exchange, and to 0.16 meV with both. This counts the incomplete electronic screening alone. It omits the chemical difference between donor and host atom, and the incomplete lattice screening near the donor. GaN has a single lowest conduction valley, so no valley splitting arises.

## How far the number can be trusted

The linear expansion fails close to the charge: $\phi-A$ reaches the Fermi energy at 0.035 nm, and the linear law is already more than 10% off inside 0.054 nm, a region that holds 43% of the screening charge. Nor is the potential slowly varying: the whole radius $R$ is shorter than the Fermi wavelength $2\pi/k_F=0.288$ nm. Solving the full Thomas-Fermi equation with the same edge conditions moves $R$ to 0.151 nm for a charge $+1$ and to 0.174 nm for $-1$. The direction follows from the curve $(1+x)^{3/2}$, which lies above its tangent $1+\tfrac32x$. Electrons gather around a positive charge more readily than the linear law says, and are expelled from a negative one less readily. For a charge of $+0.01$ the full equation gives 0.1596 nm, close to the linear value, as it must.

Set beside real GaN, the model's inputs are typical, but its uniform electron gas is not: the valence charge is concentrated towards nitrogen, and $R$ is shorter than a bond. The sharp edge belongs to the model; in a crystal the approach to dielectric behaviour is gradual and depends on direction. Some omissions can be sized by changing one thing at a time. Exchange in the electron gas lowers $R$ to 0.136 nm, and counting the Ga 3d electrons as valence lowers it to 0.140 nm; the latter is an extreme case, since these electrons are tightly bound. A change of 5% in $\varepsilon$ moves $R$ by about 2%. At $k=q$ the free-electron gas responds with 0.90 of the strength that the local law assumes, at 40 nm⁻¹ with 0.64 and at 60 nm⁻¹ with 0.20. Equation (13) therefore overestimates the screening at large wave number: it gives 2.32 at 20 nm⁻¹ and 1.33 at 40 nm⁻¹, above the 2.22 and 1.21 of a free-electron metal of the same density. Single causes thus shift the radius of 0.16 nm by up to about 15%. Several of them act in the same direction: the nonlinear response and exchange together give 0.129 nm for a charge $+1$, a shift of 19%. The nonuniform density adds an error not estimated here.

A few bond lengths from the charge, the largest correction comes from the lattice. At 1 nm the electrons alone leave a potential of 0.27 V, while full lattice screening reduces it to 0.15 V. Putting 9.5 into (2) would give 0.194 nm, but this has no justification, because the extra screening comes from moving ions and not from the electron cloud that (3) describes. Free carriers matter much farther out: at 300 K and $10^{17}$ cm⁻³ their Debye length is 11.7 nm, far beyond $R$. The remaining values are in the numerical output.

## Computed values

```
INPUTS: GaN, rough typical values
lattice constants a, c: 0.319, 0.519 nm
electronic dielectric constant: 5.3
dielectric constant with lattice: 9.5
electron mass: 0.20 free-electron masses
temperature: 300 K; carriers: 1e+17 cm^-3
SCREENING
cell volume: 0.04574 nm^3 (16 valence electrons)
valence density n0: 349.8 nm^-3
Fermi wave number kF: 21.80 nm^-1
Fermi energy EF: 18.10 eV
screening wave number q: 22.90 nm^-1
screening length 1/q: 0.0437 nm
product qR: 3.6586
screening radius R: 0.1598 nm = 3.019 bohr
ideal bond length 3c/8: 0.1946 nm
screening charge: 0.8113 e
constant A = phi(R): 1.701 V
r=0.02 nm: phi=47.196 V, eps(r)=1.526
r=0.05 nm: phi=10.811 V, eps(r)=2.664
r=0.10 nm: phi=3.065 V, eps(r)=4.698
r=0.15 nm: phi=1.812 V, eps(r)=5.297
k=5 nm^-1: eps(k)=4.830
k=10 nm^-1: eps(k)=3.857
k=20 nm^-1: eps(k)=2.321
k=40 nm^-1: eps(k)=1.326
NUMERICAL MINIMIZATION
shell width: 0.00132 nm; edge found: 0.1601 nm
multiplier found: 1.701 V
energy, sphere 0.7R minus sphere R: 0.0660 eV
energy, sphere 1.6R minus sphere R: -0.0245 eV
q^2 counted / q^2 formula: 1.0022
DONOR CORE SHIFT
core integral W: 0.01347 eV nm^3
donor radius: 2.51 nm
hydrogenic binding: 30.2 meV
added binding, contact form: 0.270 meV
added binding, full envelope: 0.260 meV
NEGLECTED EFFECTS
phi-A equals EF at r: 0.0353 nm
nonlinear R, charge +1: 0.1506 nm
nonlinear R, charge -1: 0.1741 nm
nonlinear R, charge +0.01: 0.1596 nm
R with exchange: 0.1359 nm
electron-gas response at k=q / local: 0.902
R with Ga 3d counted as valence: 0.1396 nm
R for eps -5%, +5%: 0.1567, 0.1627 nm
R if lattice constant misused: 0.1936 nm
phi at 1 nm, electrons only: 0.272 V
phi at 1 nm, with lattice: 0.152 V
Debye length of free carriers: 11.7 nm
carriers / band density of states: 0.045
```
